\section*{Kane model with reversed spin-orbit splitting: valence top and conduction g factor}

\section{Problem}

In a zinc-blende crystal the Kane model keeps, at the zone centre, one s-like conduction orbital $|S\rangle$ and three p-like valence orbitals $|X_1\rangle,|X_2\rangle,|X_3\rangle$, each with two spin states. Spin-orbit coupling acts on the p-like states as
\begin{equation}
H_{\rm so}=\frac{2\Delta}{3}\,\mathbf L\cdot\mathbf S
=\frac{\Delta}{3}\,\mathbf L\cdot\boldsymbol\sigma ,
\qquad \Delta=E(\Gamma_8)-E(\Gamma_7),
\label{so}
\end{equation}
with $\mathbf L$ in units of $\hbar$ and $\mathbf S=\boldsymbol\sigma/2$. The s and p states are coupled by
\begin{equation}
\langle S|H|X_i\rangle=iPk_i,\qquad E_P=\frac{2m_0P^2}{\hbar^2}.
\label{coupling}
\end{equation}
In most zinc-blende semiconductors $\Delta>0$. In CuCl it is negative. Take rough CuCl-like values: fundamental gap $3.4$ eV, $\Delta=-0.07$ eV, $E_P=5$ eV.

(a) Which level is the valence top at $\mathbf k=0$, and what is its symmetry? (b) What is the conduction $g$ factor when the coupling $P$ is the only source of its change from the bare value 2? (c) Is the top level at $\mathbf k=0$ also a maximum of the valence band?

\section{A tempting solution}

For positive $\Delta$ the $P$-only result can be written
\begin{equation}
g=2-\frac{2E_P}{3}\,\frac{\Delta}{E_g(E_g+\Delta)} .
\label{usual}
\end{equation}
Put in the gap $E_g=3.4$ eV and $\Delta=-0.07$ eV:
\begin{equation}
g=2+\frac{10}{3}\,\frac{0.07}{3.4\times3.33}=2.0206 .
\end{equation}
The negative $\Delta$ lifts the $j=1/2$ doublet above the quartet, so the doublet is the valence top; being the highest valence level, it is the band maximum.

\section{Where it fails}

The $g$ factor lies on the correct side of 2, which hides the first fault. In (\ref{usual}) the symbol $E_g$ is the separation of $\Gamma_6$ from $\Gamma_8$. It equals the fundamental gap when $\Gamma_8$ is the valence top, hence for $\Delta>0$. Here the top is the other level. Putting $3.4$ eV for $E_g$ places $\Gamma_8$ at $3.40$ eV below the conduction edge and $\Gamma_7$ at $3.33$ eV below it, so the calculation describes a crystal with a gap of $3.33$ eV, not the one given.

The second fault is in the last sentence. The order of levels at one point does not fix the curvature of the band through that point.

Both faults are avoided by naming the two separations,
\begin{equation}
E_7=E(\Gamma_6)-E(\Gamma_7),\qquad
E_8=E(\Gamma_6)-E(\Gamma_8),\qquad E_7=E_8+\Delta ,
\end{equation}
and by deriving the $g$ factor and the curvatures from them. For the given crystal $E_7=3.40$ eV and $E_8=3.47$ eV.

\section{The valence top at the zone centre}

In the basis $|X_i\rangle$ the orbital angular momentum has elements $(L_l)_{ij}=-i\epsilon_{lij}$. The Pauli matrices obey $\sigma_i\sigma_j=\delta_{ij}+i\epsilon_{ijl}\sigma_l$. Since $\epsilon_{lij}=\epsilon_{ijl}$,
\begin{equation}
(\mathbf L\cdot\boldsymbol\sigma)_{ij}=-i\epsilon_{ijl}\sigma_l
=\delta_{ij}-\sigma_i\sigma_j .
\label{ls}
\end{equation}
Define
\begin{equation}
(\Pi_7)_{ij}=\tfrac13\sigma_i\sigma_j,\qquad
(\Pi_8)_{ij}=\delta_{ij}-\tfrac13\sigma_i\sigma_j .
\label{proj}
\end{equation}
Because $\sum_j\sigma_j\sigma_j=3$,
\begin{equation}
(\Pi_7^2)_{ik}=\tfrac19\sum_j\sigma_i\sigma_j\sigma_j\sigma_k
=\tfrac13\sigma_i\sigma_k=(\Pi_7)_{ik},
\end{equation}
so $\Pi_7$ is a projector. Its trace is $\frac13\sum_i{\rm tr}\,\sigma_i^2=2$, so it selects a doublet, and $\Pi_8=1-\Pi_7$ selects the remaining four states. Equation (\ref{ls}) reads $\mathbf L\cdot\boldsymbol\sigma=1-3\Pi_7$, with value $-2$ in the doublet and $+1$ in the quartet. From (\ref{so}) the energies relative to the p centre are
\begin{equation}
\text{doublet: }-\frac{2\Delta}{3},\qquad
\text{quartet: }+\frac{\Delta}{3}.
\end{equation}
For $\Delta=-0.07$ eV these are $+0.0467$ eV and $-0.0233$ eV. The doublet is on top, and the quartet lies $|\Delta|$ below it.

To identify the doublet, write its states as
\begin{equation}
W\chi=\frac1{\sqrt3}\sum_i|X_i\rangle\,\sigma_i\chi ,
\label{w}
\end{equation}
where $\chi$ is any spinor; indeed $WW^\dagger=\Pi_7$. The sum $\sum_i|X_i\rangle\sigma_i$ is a scalar product of two vectors, so a proper rotation of orbitals and spin turns $W\chi$ into $WU\chi$, where $U$ is the spin rotation. The doublet therefore has $j=1/2$.

The tetrahedral group also contains the class $S_4$, whose elements can be written as a rotation by $\pm90^\circ$ followed by inversion; the spin rotation $U$ is taken for that angle. Inversion leaves the spin alone and reverses the p orbitals, so under $S_4$ the state $W\chi$ becomes $-WU\chi$. For $90^\circ$ the trace of $U$ is $2\cos45^\circ=\sqrt2$. The characters are
\begin{equation}
\chi_{S_4}(\text{s doublet})=+\sqrt2,\qquad
\chi_{S_4}(\text{p doublet})=-\sqrt2 .
\end{equation}
The first belongs to $\Gamma_6$ and the second to $\Gamma_7$. This answers (a): the valence top at $\mathbf k=0$ is a $\Gamma_7$ doublet.

\section{How the sign can reverse}

A pure p shell with an attractive nucleus gives $\Delta>0$. In CuCl the upper valence states mix chlorine p with copper d orbitals. The d orbitals that mix with $(x,y,z)$ are the $t_2$ set $(yz,zx,xy)$. With $L_z=-i(x\partial_y-y\partial_x)$,
\begin{align}
L_z\,x&=iy, & L_z\,y&=-ix,\\
L_z\,(yz)&=-i\,(zx), & L_z\,(zx)&=i\,(yz).
\end{align}
The d partners carry the opposite sign. The function $xy$ is sent to $x^2-y^2$, outside the $t_2$ set, just as $z$ is sent to zero. By cyclic symmetry the other components behave alike: within $t_2$, $\mathbf L$ acts as minus the p-shell operator.

Let the atomic couplings be $\zeta_p\mathbf L\cdot\mathbf S$ and $\zeta_d\mathbf L\cdot\mathbf S$, and let $w$ be the d weight of the antibonding states. To first order in the couplings the coefficient of $\mathbf L\cdot\mathbf S$ is $(1-w)\zeta_p-w\zeta_d$. Setting it equal to $2\Delta/3$ gives
\begin{equation}
\Delta=\tfrac32\left[(1-w)\zeta_p-w\zeta_d\right].
\end{equation}
A separate model with round parameters shows the size. For a d level $1.0$ eV above p, p--d coupling $1.2$ eV, $\zeta_p=0.07$ eV and $\zeta_d=0.10$ eV, the weight is $w=0.692$ and
\begin{equation}
\Delta=1.5\,(0.3077\times0.07-0.6923\times0.10)\ \text{eV}=-0.072\ \text{eV}.
\end{equation}
Diagonalizing the full p--d matrix, including the d states outside $t_2$, gives $-0.060$ eV. With $\zeta_d=0$ it gives $+0.032$ eV, so in this model the d coupling causes the reversal.

\section{The conduction g factor}

Put the energy zero at the $\Gamma_6$ edge. Let $T=iP(k_1,k_2,k_3)$ be the block that takes valence to conduction components, and $H_v$ the valence block. The valence part of the Schr\"odinger equation gives
\begin{equation}
\psi_v=(E-H_v)^{-1}T^\dagger\psi_s ,
\end{equation}
and the conduction part becomes
\begin{equation}
E\psi_s=\left[\frac{\hbar^2k^2}{2m_0}+\mu_BB\sigma_z
+T(E-H_v)^{-1}T^\dagger\right]\psi_s .
\end{equation}
The second term is the bare Zeeman energy $\frac12g_0\mu_BB\sigma_z$ with $g_0=2$, for $\mathbf B$ along $z$. To second order in $\mathbf k$, and hence first order in $B$, one may set $E=0$ in the inverse and keep in $H_v$ the zone-centre levels $-E_7$ and $-E_8$. Then $(0-H_v)^{-1}=\Pi_7/E_7+\Pi_8/E_8$. The factors $i$ and $-i$ from $T$ and $T^\dagger$ multiply to 1, and (\ref{proj}) gives
\begin{align}
T(-H_v)^{-1}T^\dagger
&=P^2\sum_{ij}k_i\left[\frac{(\Pi_7)_{ij}}{E_7}+\frac{(\Pi_8)_{ij}}{E_8}\right]k_j
\nonumber\\
&=P^2\left[\frac{(\boldsymbol\sigma\cdot\mathbf k)^2}{3E_7}
+\frac{k^2-\frac13(\boldsymbol\sigma\cdot\mathbf k)^2}{E_8}\right].
\label{eff}
\end{align}

In a magnetic field the components of $\mathbf k$ do not commute. For charge $-e$, $\hbar\mathbf k=\mathbf p+e\mathbf A$, and
\begin{equation}
[\hbar k_x,\hbar k_y]=e[p_x,A_y]+e[A_x,p_y]
=-i\hbar e(\partial_xA_y-\partial_yA_x)=-i\hbar eB .
\end{equation}
Thus $[k_x,k_y]=-ieB/\hbar$, and
\begin{equation}
(\boldsymbol\sigma\cdot\mathbf k)^2
=k^2+i\sigma_z[k_x,k_y]=k^2+\frac{eB}{\hbar}\sigma_z .
\label{sk}
\end{equation}
Insert this in (\ref{eff}) with $P^2=E_P\hbar^2/2m_0$. The $k^2$ terms, with the free kinetic energy, give the mass:
\begin{equation}
\frac{m_0}{m_c}=1+\frac{E_P}{3}\left(\frac{2}{E_8}+\frac1{E_7}\right).
\label{mass}
\end{equation}
In the spin terms, $(\hbar^2/2m_0)(eB/\hbar)=\mu_BB$, so they add
\begin{equation}
\frac{E_P}{3}\left(\frac1{E_7}-\frac1{E_8}\right)\mu_BB\sigma_z .
\end{equation}
The total spin energy is $\frac12g\mu_BB\sigma_z$, hence
\begin{equation}
g=2+\frac{2E_P}{3}\left(\frac1{E_7}-\frac1{E_8}\right).
\label{g}
\end{equation}
The $\Gamma_7$ states raise $g$ and the $\Gamma_8$ states lower it. At $\Delta=0$ the two contributions cancel. For $\Delta<0$, $E_8=E_7+|\Delta|$, and
\begin{equation}
g=2+\frac{2E_P}{3}\,\frac{|\Delta|}{E_7(E_7+|\Delta|)}>2
\qquad(E_7>0).
\label{gneg}
\end{equation}
The nearer level, $\Gamma_7$, has the smaller denominator and wins. For the given crystal,
\begin{equation}
g=2+\frac{10}{3}\,(0.294118-0.288184)=2.0198 ,
\end{equation}
which answers (b). At $10$ T the spin splitting is $g\mu_BB=1.169$ meV.

The tempting solution had $E_7-|\Delta|$ where (\ref{gneg}) has $E_7+|\Delta|$. It overstates $g-2$ by the factor $3.47/3.33=1.042$, or 4\% of the correct shift. The error is small because $|\Delta|\ll E_7$. It grows with $|\Delta|$: the mistaken expression diverges at $|\Delta|=E_7$, where the correct one is finite.

The elimination can be tested by keeping all eight states and replacing $k_x,k_y$ by Landau-level ladder operators. At $0.01$ T the two lowest conduction spin levels give $g=2.019777$, the same as (\ref{g}) to all printed digits. At $10$ T the result changes by $-1.2\times10^{-6}$, so terms beyond first order in $B$ are negligible here.

\section{Limits and the opposite order}

For $|\Delta|\ll E_7$, (\ref{gneg}) becomes $g-2\simeq 2E_P|\Delta|/(3E_7^2)$, linear in the splitting. For $|\Delta|\to\infty$ at fixed $E_7$ and $E_P$, the $\Gamma_8$ terms vanish from (\ref{mass}) and (\ref{g}):
\begin{equation}
\frac{m_0}{m_c}-1\to\frac{E_P}{3E_7},\qquad
g-2\to\frac{2E_P}{3E_7}=2\left(\frac{m_0}{m_c}-1\right).
\end{equation}
In the usual order with $\Delta\to+\infty$ at fixed $E_8$, $\Gamma_7$ drops out instead:
\begin{equation}
\frac{m_0}{m_c}-1\to\frac{2E_P}{3E_8},\qquad
g-2\to-\frac{2E_P}{3E_8}=-\left(\frac{m_0}{m_c}-1\right).
\end{equation}
The same mass reduction thus comes with a $g$ shift of opposite sign and half the size.

If the two valence levels are exchanged at the same fundamental gap and $E_P$, $E_7$ and $E_8$ change places and $g-2$ changes sign. With $\Delta=+0.07$ eV this gives $g=1.9802$.

The condition $E_7>0$ matters. As $E_7\to0$ the expansion fails, since the energies $E$ of interest are no longer small beside the gap. If $\Gamma_7$ lies above $\Gamma_6$ while $\Gamma_8$ stays below, $1/E_7$ is negative and, far enough from the crossing for (\ref{g}) to hold, $g$ is less than 2.

\section{Is the top level a band maximum?}

The coupling of a $\Gamma_7$ state to the conduction band follows from (\ref{w}): $TW=iP\,\boldsymbol\sigma\cdot\mathbf k/\sqrt3$. At zero field its squared magnitude is $P^2k^2/3$. The conduction band lies $E_7$ above, so second-order repulsion lowers the doublet by $P^2k^2/(3E_7)$. With the free kinetic energy, the curvature in units of $\hbar^2/2m_0$ is
\begin{equation}
c_7=1-\frac{E_P}{3E_7}=1-\frac{5}{10.2}=0.51 .
\end{equation}
It is positive: in the $P$-only model the $\Gamma_7$ band rises away from $\mathbf k=0$, and the doublet is a local minimum of its band. The answer to (c) is no, for this model and these numbers. The upward curvature comes from leaving out other bands (the $\Gamma_8$ bands of this model also rise); CuCl itself is a direct-gap crystal with its valence maximum at $\mathbf k=0$.

In a real crystal, couplings to bands outside the model also bend the valence bands. Represent them by an isotropic term $-r\hbar^2k^2/2m_0$ on every p orbital. Then $c_7=1-r-E_P/(3E_7)$, and a local maximum requires
\begin{equation}
r>1-\frac{E_P}{3E_7}=0.51 .
\end{equation}

A local maximum need not be the highest point of the valence bands. States with $j_z=\pm3/2$ along $\mathbf k$ contain only p orbitals perpendicular to $\mathbf k$, so they do not couple to $|S\rangle$. Their energy is $-E_8+(1-r)\hbar^2k^2/2m_0$. For $r<1$ it passes the zone-centre top once $\hbar^2k^2/2m_0>|\Delta|/(1-r)$, if the model is continued that far. The upper band with $j_z=\pm1/2$ can pass it sooner: for $r=0.9$ it does so near $\hbar^2k^2/2m_0=0.20$ eV, while the $\pm3/2$ states need $0.70$ eV.

For $r\ge1$ this cannot happen. Removing the two s states from the eight-state matrix leaves the p block, and by eigenvalue interlacing the third-highest eigenvalue of the full matrix, the upper valence band, does not exceed the highest eigenvalue of that block:
\begin{equation}
E_{\rm top}(\mathbf k)\le-E_7+(1-r)\frac{\hbar^2k^2}{2m_0}\le-E_7 .
\end{equation}
With $r=1.2$, chosen for illustration, $c_7=-0.69$ and $\mathbf k=0$ is the valence maximum.

\section{The model beside CuCl}

The gap of a little over 3 eV and the splitting of several hundredths of an eV are rough typical values for CuCl. $E_P=5$ eV was chosen to give a conduction mass near $0.4\,m_0$; (\ref{mass}) yields $0.41\,m_0$. One assumption that can matter for $g$ is the neglect of other p-like levels. The derivation of (\ref{g}) applies to each such multiplet with its own energies, if spin-orbit coupling between multiplets is ignored. Take, as assumed sizes, one with $\Gamma_8$ at $5$ eV above $\Gamma_6$, splitting $0.10$ eV and $E_P=3$ eV, and another with $\Gamma_8$ at $8$ eV below, splitting $0.03$ eV and $E_P=8$ eV. They shift $g$ by $-0.0082$ and $-0.0025$, leaving $2.009$. Remote bands of these assumed sizes thus remove about half of the $P$-only shift.

Spin-orbit coupling between multiplets can matter more. In the p--d model above, its size between the antibonding and bonding states is $\sqrt{w(1-w)}\,(\zeta_p+\zeta_d)=0.078$ eV, against $0.048$ eV for the coefficient within the antibonding states. If the s orbital couples only to the p orbitals, with a gap of $3.4$ eV and $E_P=5$ eV for the antibonding multiplet, the full p--d model gives $g\simeq1.96$, below 2; with the spin-orbit coupling between the two multiplets removed it gives $2.015$. The bonding states then also couple to s and lower the conduction mass to about $0.23\,m_0$, so this is not a comparison at fixed mass, but $g-2$ is proportional to $E_P$ and its sign does not depend on that choice. The result $g>2$ therefore holds for an isolated valence multiplet; it does not follow from $\Delta<0$ alone. The free-electron anomaly, $+0.0023$, is also not negligible on this scale. Both the value $2.0198$ and the sign of $g-2$ are therefore properties of the $P$-only model, not predictions for a measured $g$ factor.

Other effects bear on how the levels would be observed. At $300$ K, with equal hole masses and nondegenerate statistics, the $\Gamma_8$ to $\Gamma_7$ population ratio is $2e^{-|\Delta|/k_BT}=0.13$, so under these assumptions the holes are mainly in the doublet. Unequal masses alone do not correct this estimate reliably. In the model with $r=1.2$ the zone-centre masses would give about $0.46$, but the upper band flattens within a few tens of meV of its top and holds more states than its zone-centre mass suggests. Summing the Boltzmann factor over the full bands gives about $0.14$ for the population of the two lower valence bands relative to the upper one. CuCl is polar: with rough dielectric constants $3.7$ (high frequency) and $7.9$ (static) and a $26$ meV phonon, the Fr\"ohlich constant is $\alpha=2.1$, and the weak-coupling factor $1+\alpha/6$, which is somewhat too small at this $\alpha$, raises the mass from $0.41$ to about $0.55\,m_0$; Feynman's variational method gives about $0.61\,m_0$. An $E_P$ fitted to a measured mass without this correction would be too small. The hydrogenic exciton energy for an infinitely heavy hole is $0.09$ eV with static screening and $0.41$ eV with high-frequency screening. A finite hole mass lowers both, but they are not small beside $|\Delta|$. A modest difference in binding between excitons built on the two valence levels can therefore make their splitting differ noticeably from the one-electron value. Most of the values used are collected in the numerical output. There, "E8 level" for the two remote multiplets means the energy of $\Gamma_8$ relative to $\Gamma_6$, positive when $\Gamma_8$ is above; this is opposite in sign to the separation $E_8$ defined here.

\section*{Computed values}
\begin{verbatim}
ROUGH CuCl-LIKE KANE MODEL
input fundamental gap E7 = 3.400 eV
input Delta = -0.070 eV; E_P = 5.00 eV
Gamma6-Gamma8 separation E8 = 3.470 eV
Gamma7 shift from p centre = 0.04667 eV
Gamma8 shift from p centre = -0.02333 eV
S4 characters: s doublet 1.4142, top -1.4142
S4 character of quartet = 0.0000
1/E7 = 0.294118 1/eV; 1/E8 = 0.288184 1/eV
P-only g, formula = 2.019777
P-only g, Landau at 0.01 T = 2.019777
g with positive Delta, same gap = 1.980223
g from mistaken gap substitution = 2.020609
conduction mass = 0.4080 m0
input field = 10.0 T
Zeeman splitting from formula g = 1.1691 meV
g shift from 0.01 to 10 T = -1.202e-06
g shift, Landau basis 6 to 10 = -5.8e-12
VALENCE CURVATURE (units of hbar^2/2m0)
P-only Gamma7 = 0.5098
P-only Gamma8 light = 0.0394; heavy = 1.0000
remote r needed for local Gamma7 maximum > 0.5098
Gamma7 curvature with r = 1.20: -0.6902
SEPARATE p-d MODEL, ROUND PARAMETERS
d level above p = 1.00 eV; coupling = 1.20 eV
zeta_p = 0.070 eV; zeta_d = 0.100 eV
antibonding d weight = 0.6923
Delta, first order = -0.07154 eV
Delta, full p-d matrix = -0.06034 eV
Delta with zeta_d = 0: 0.03201 eV
NEGLECTED EFFECTS, ROUGH SIZES
upper multiplet: E8 level 5.0, Delta 0.10, E_P 3.0 eV
deeper multiplet: E8 level -8.0, Delta 0.03, E_P 8.0 eV
g shifts: upper -0.008163; deeper -0.002491
g including both remote multiplets = 2.009123
free-electron g minus 2 = 0.002319
Gamma8/Gamma7 hole ratio, equal masses, 300 K = 0.1334
dielectric inputs: high 3.7, static 7.9
LO phonon input = 26.0 meV
Frohlich alpha = 2.100; polaron mass = 0.551 m0
exciton scale, infinite hole mass, static eps = 0.089 eV
exciton scale, infinite hole mass, high eps = 0.406 eV
\end{verbatim}
